# Sticking of frozen, randomly oriented molecules at an angle-dependent barrier

## The form of the answer

A diatomic molecule approaches a surface with energy \(E\) in its motion along the surface normal. Its axis makes an angle \(\theta\) with that normal, and the barrier it must pass is

\[
B(\theta)=V_0+V_1\cos^2\theta ,\qquad V_0\ge 0,\quad V_1>0 .
\]

The sticking probability \(S\) is a pure number. If passage depends only on whether \(E\) exceeds \(B\), a common shift of \(E\) and \(V_0\) changes nothing, so \(S\) can contain only \(E-V_0\) and \(V_1\). Dimensions then require

\[
S=F\!\left(\frac{E-V_0}{V_1}\right).
\]

Symmetry fixes \(F\). The easiest molecules lie parallel to the surface, at \(\cos\theta=0\). At energy \(E\) the open orientations form a band around this equator of the orientation sphere, with half-width in \(\cos\theta\) equal to \(\sqrt{(E-V_0)/V_1}\). For isotropic axes the area of such a band is proportional to its width in \(\cos\theta\), so \(F\) is a square root. The theorem states the conditions and fixes the factor.

## Assumptions and theorem

1. The axes are isotropic in three dimensions: equal solid angles are equally probable.
2. Each axis keeps its direction during the approach (it is frozen).
3. The surface is rigid and flat, and the motion is classical.
4. One electronic barrier surface applies, without spin transitions, and every molecule that passes the barrier sticks.

On a flat surface the force has no lateral component, so lateral momentum is conserved and cannot help passage. For translational energy \(E_i\) at incidence angle \(\alpha\) from the normal, the relevant energy is therefore \(E=E_i\cos^2\alpha\).

**Theorem.** Under these assumptions,

\[
S(E)=
\begin{cases}
0, & E\le V_0,\\[2pt]
\sqrt{(E-V_0)/V_1}, & V_0\le E\le V_0+V_1,\\[2pt]
1, & E\ge V_0+V_1 .
\end{cases}
\]

**Lemma 1.** For isotropic axes, \(u=\cos\theta\) is uniform on \([-1,1]\).

*Proof.* The probability of a solid-angle element is \(\sin\theta\,d\theta\,d\phi/(4\pi)\). Integration over \(\phi\) from 0 to \(2\pi\) leaves \(\tfrac12\sin\theta\,d\theta\). Since \(du=-\sin\theta\,d\theta\), and the minus sign only reverses the limits, the probability of an interval of length \(du\) is \(du/2\). ∎

*Proof of the theorem.* A molecule passes if \(V_0+V_1u^2<E\). Subtracting \(V_0\) and dividing by the positive number \(V_1\) gives \(u^2<(E-V_0)/V_1\). For \(E\le V_0\) no \(u\) satisfies this. Between the extreme barriers it means \(|u|<u_c\), where

\[
u_c=\sqrt{\frac{E-V_0}{V_1}}\le 1 .
\]

By Lemma 1,

\[
S=\int_{-u_c}^{u_c}\frac{du}{2}=u_c .
\]

For \(E>V_0+V_1\) every \(u\) in \([-1,1]\) passes. Orientations with \(B=E\) have zero probability and do not matter. ∎

**Remark (what "random" means).** If \(\theta\) itself were uniform on \([0,\pi]\), the open interval would run from \(\arccos u_c\) to \(\pi-\arccos u_c\), and the result would be

\[
1-\frac{2}{\pi}\arccos u_c=\frac{2}{\pi}\arcsin u_c .
\]

That distribution gives too much weight to axes near the normal, where the barrier is high.

**Remark (the opposite anisotropy).** Let \(V_1=-W\) with \(W>0\), so that upright molecules have the lowest barrier, \(V_0-W\). Passage now requires \(u^2>(V_0-E)/W\), and for \(V_0-W\le E\le V_0\)

\[
S=1-\sqrt{\frac{V_0-E}{W}} .
\]

With \(E=V_0-W+\epsilon\) and small \(\epsilon\), the root is \(\sqrt{1-\epsilon/W}\simeq1-\epsilon/(2W)\), so \(S\simeq\epsilon/(2W)\). The onset is linear because the open region is a small cap at each pole; a band at the equator gives the square root.

## The distribution of barriers

Since \(S(E)\) is the fraction of molecules with barrier below \(E\), its derivative is the probability density of barriers:

\[
\frac{dS}{dE}=\frac{1}{2\sqrt{V_1(E-V_0)}},\qquad V_0<E<V_0+V_1 .
\]

It diverges at \(V_0\), but its integral is finite. The mean barrier is \(V_0+V_1\langle u^2\rangle=V_0+V_1/3\), because \(\int_{-1}^{1}u^2\,du/2=1/3\).

The square \(S^2=(E-V_0)/V_1\) is a straight line in \(E\). Two points on it give

\[
V_1=\frac{E_2-E_1}{S_2^2-S_1^2},\qquad V_0=E_1-V_1S_1^2 .
\]

This reading holds only as well as the assumptions do; the example below shows how it can fail.

## Rotational states and aligned beams

**Lemma 2.** If all \(2N+1\) states \(m\) of a rotational level \(N\) are equally populated, the axis is isotropic.

*Proof.* The axis density is \(\sum_m|Y_{Nm}|^2/(2N+1)\). A rotation mixes the \(Y_{Nm}\) of one \(N\) by a unitary matrix, which leaves the sum of squared magnitudes unchanged. The sum is therefore the same in every direction. Since each term integrates to one over the sphere, the normalized density is \(1/(4\pi)\). ∎

A cold beam without alignment thus meets the first assumption of the theorem; the others must be judged separately. A single \(m\) state behaves differently. Take \(N=1\) and let \(m\) refer to the surface normal. Multiplying \(|Y_{1m}|^2\) by \(2\pi\) for the integral over \(\phi\) gives the densities in \(u\):

\[
p_0=\tfrac32u^2,\qquad p_{\pm1}=\tfrac34(1-u^2).
\]

Integration over the open band gives

\[
S_0=\tfrac32\cdot\tfrac23u_c^3=u_c^3,
\]
\[
S_{\pm1}=\tfrac34\left(2u_c-\tfrac23u_c^3\right)=\tfrac12(3u_c-u_c^3).
\]

The average \((S_0+2S_{\pm1})/3\) is \(u_c\), as Lemma 2 requires. The states \(m=\pm1\) turn in the manner of a wheel lying flat on the surface; their axes favour the parallel direction and they stick more readily.

## A thermal gas

**Corollary.** For a gas at temperature \(T\), in the frozen model,

\[
S_T=e^{-V_0/kT}\,\frac{\sqrt\pi}{2}\sqrt{\frac{kT}{V_1}}\;\operatorname{erf}\sqrt{\frac{V_1}{kT}} .
\]

*Proof.* The flux of molecules with normal speed \(v\) is proportional to \(v\,e^{-mv^2/2kT}dv\), where \(m\) now denotes the molecular mass. With \(E=mv^2/2\) and \(dE=mv\,dv\), the normalized flux distribution is \(e^{-E/kT}dE/kT\). Integration by parts gives

\[
S_T=\left[-S\,e^{-E/kT}\right]_0^\infty+\int_0^\infty\frac{dS}{dE}\,e^{-E/kT}dE .
\]

The bracket vanishes, since \(S(0)=0\) and the exponential goes to zero at large \(E\). In the integral set \(E=V_0+V_1u^2\), with \(u\) from 0 to 1. Then \(S=u\), so \((dS/dE)\,dE=du\), and

\[
S_T=e^{-V_0/kT}\int_0^1e^{-V_1u^2/kT}du .
\]

The substitution \(t=u\sqrt{V_1/kT}\) and the definition \(\operatorname{erf}x=(2/\sqrt\pi)\int_0^xe^{-t^2}dt\) complete the proof. ∎

For \(V_1\ll kT\) the integral tends to 1 and \(S_T\to e^{-V_0/kT}\), the result for one barrier. For \(V_1\gg kT\) the error function is close to 1. With \(\beta=1/kT\), \(\ln S_T\) is then \(-\beta V_0-\tfrac12\ln\beta\) plus a constant, and the apparent activation energy is

\[
-\frac{d\ln S_T}{d\beta}=V_0+\tfrac12kT .
\]

It reflects the lowest barrier, not the mean one.

## When the axis can turn

To let the molecule turn, the barrier needs a shape in space. Let the potential be \(g(z)B(\theta)\), where \(z\) is the distance from the barrier top. The function \(g\) rises steadily from zero far outside to 1 at \(z=0\), and falls again inside.

**Lemma 3.** For classical molecules that do not rotate initially, on a rigid surface with this potential, turning never closes an orientation that the frozen model leaves open. There is still no passage for \(E<V_0\).

*Proof.* Let \(K\) be the rotational energy and let a dot denote a time derivative. The work of the torque gives \(\dot K=-g\dot B\). On the way in, where \(\dot g\ge0\),

\[
\frac{d}{dt}\left(\frac Kg+B\right)=\frac{\dot K}{g}-\frac{K\dot g}{g^2}+\dot B=-\frac{K\dot g}{g^2}\le0 .
\]

The first and third terms cancel. Initially \(K=0\) and \(B=B_0\), so \(K/g+B\le B_0\). As \(K/g\ge0\), it follows that \(B\le B_0\) throughout the approach.

The force along \(z\) is \(-(dg/dz)B\), so the translational energy \(E_z\) obeys \(\dot E_z=-B\dot g\). For a start far outside, where \(g\to0\),

\[
E_z=E-\int_0^gB\,dg'\ \ge\ E-B_0g .
\]

If \(B_0<E\), this stays positive up to \(g=1\). The molecule reaches the top and is then driven inward. Conversely \(B\ge V_0\) gives \(E_z\le E-V_0g\), which would be negative at the top if \(E<V_0\); the molecule must turn back before it. ∎

Under the conditions of Lemma 3 the square root is a lower bound on sticking. The torque turns molecules towards the parallel orientation and so lowers their barrier on the way.

**Remark (size of the effect).** Let \(a\) be the barrier width, \(r\) the bond length and \(v=\sqrt{2E/m}\) the speed. Two atoms of mass \(m/2\) at distance \(r/2\) from the centre have moment of inertia \(I=mr^2/4\). The torque \(gV_1\sin2\theta\) is at most \(V_1\). Acting for a time \(a/v\) from rest, this largest torque gives the angle

\[
\delta=\frac12\frac{V_1}{I}\frac{a^2}{v^2}
=\frac12\,V_1\,\frac{4}{mr^2}\,\frac{ma^2}{2E}
=\frac{V_1}{E}\left(\frac ar\right)^2 .
\]

This is a scale, not a bound: molecules at the edge of the open band slow down near the top and turn much further. The mass cancels. This also holds for the whole trajectory: both inertias are proportional to \(m\), so measuring time in units proportional to \(\sqrt m\) removes \(m\) from the equations of motion and from the initial speed. Between the extreme barriers \(E\le V_0+V_1\), so \(\delta\) cannot fall below \([V_1/(V_0+V_1)](a/r)^2\). For molecules without initial rotation, freezing therefore needs a barrier that is narrow compared with the bond length, unless the anisotropy is weak (\(V_1\ll V_0\)); a heavier isotope does not help.

## Worked example: oxygen on aluminium

Take \(V_0=0.10\) eV, \(V_1=0.50\) eV, \(a=0.05\) nm and \(r=0.121\) nm. These are rough values for the regime of O\(_2\) on fcc aluminium, not a fit. The barriers extend from 0.10 to 0.60 eV, with mean 0.27 eV. At \(E=0.30\) eV,

\[
S=\sqrt{\frac{0.30-0.10}{0.50}}=\sqrt{0.40}=0.632 .
\]

Molecules whose axes lie more than \(50.8^\circ\) from the normal pass. Uniform \(\theta\) would have given 0.436. In the level \(N=1\), the state \(m=0\) gives \(0.40^{3/2}=0.253\) and each state \(m=\pm1\) gives 0.822.

To size the turning, classical trajectories were integrated numerically for \(g=1/\cosh^2(z/a)\), with 400 evenly spaced initial values of \(u\) between 0 and 1 and no initial rotation. Their resolution in \(S\) is 0.0025.

| \(E\) (eV) | \(S\), frozen | \(S\), turning |
|---|---|---|
| 0.15 | 0.316 | 0.477 |
| 0.20 | 0.447 | 0.618 |
| 0.30 | 0.632 | 0.772 |
| 0.40 | 0.775 | 0.870 |
| 0.50 | 0.894 | 0.943 |

Turning raises the frozen value by 51% at 0.15 eV, 22% at 0.30 eV and 5% at 0.50 eV. The angle scale at 0.30 eV is \(\delta=(0.50/0.30)(0.05/0.121)^2=0.285\) rad, which is not small. At the same energy, with all else fixed, widths of 0.020, 0.010 and 0.002 nm give 0.662, 0.640 and 0.632: in classical mechanics the frozen result returns as the barrier narrows. The smallest width only illustrates this limit, because quantum transmission would there change the frozen value to about 0.68.

The turning data also show the danger of reading barriers from \(S^2\). The points at 0.20 and 0.40 eV give

\[
V_1=\frac{0.20}{0.870^2-0.618^2}=0.53\ \text{eV},
\]
\[
V_0=0.20-0.53\times0.618^2\simeq0.00\ \text{eV}.
\]

The true threshold of 0.10 eV is lost. The anisotropy is close to 0.50 eV only through the choice of points: those at 0.30 and 0.50 eV would give \(V_1=0.20/(0.943^2-0.772^2)=0.68\) eV, uncertain by about 0.01 eV at the resolution of the table.

For a gas at 300 K, \(kT=0.02585\) eV and the error function is 1 to the digits used. The frozen model then gives

\[
S_T=e^{-3.87}\times0.886\times\sqrt{0.0517}=0.0042 .
\]

In this model the apparent activation energy is \(0.10+0.013=0.113\) eV. Turning from rest would raise \(S_T\) to about 0.0066, but a warm gas also rotates initially.

**Rotation already present.** The transit time at 0.30 eV is \(a/v=0.05/1.345=0.037\) ps. In this time a molecule with \(N=1\), whose angular speed is \(\sqrt2\,\hbar/I\), turns by 0.03 rad. At 300 K the root-mean-square angular speed \(\sqrt{2kT/I}\) gives 0.24 rad. Initial rotation is thus minor for the cold beam at this energy. A quantum rotor that starts in \(N=1\) and turns in the same potential gives \(S=0.77\) at 0.30 eV (0.44 for \(m=0\), 0.93 for \(m=\pm1\)), but 0.50 at 0.15 eV against the classical 0.48. For the warm gas its effect depends on the energy. In trajectories with turning, rotation at 300 K lowers \(S\) by less than 0.01 at 0.30 eV, but from 0.48 to about 0.39 at 0.15 eV, where the molecules are slower. In the thermal average this loss cancels the gain from turning exactly, for any width, when rotation and translation share one temperature. On the rigid surface a molecule past the top is driven inward and never returns, and every molecule crossing the top came from far outside. The classical motion carries the Boltzmann distribution to \(z=0\), where the inward flux is reduced by the orientation average of \(e^{-B/kT}\). This average is the formula of the corollary, which therefore holds for a classical equilibrium gas without freezing. Lemma 3 does not cover initial rotation.

**Tunnelling.** For a fixed orientation, the known transmission of the barrier \(B/\cosh^2(z/a)\) is

\[
\mathcal T=\frac{\sinh^2\pi\kappa}{\sinh^2\pi\kappa+\cosh^2\!\left(\tfrac{\pi}{2}\sqrt{8mBa^2/\hbar^2-1}\right)},
\]

with \(\kappa=a\sqrt{2mE}/\hbar\). Averaged numerically over \(u\), it leaves \(S=0.632\) unchanged at 0.30 eV. At \(E=V_0\), where the classical value is zero, it gives 0.03. The thermal value rises by about 1%.

**Recoil.** Suppose the molecule strikes one free aluminium atom of mass \(M\) at rest. Momentum conservation keeps the centre-of-mass energy out of reach, and the energy of relative motion is

\[
\frac12\,\frac{mM}{m+M}\,v^2=E\,\frac{M}{M+m}=0.30\times\frac{26.98}{26.98+32.00}=0.137\ \text{eV}.
\]

The frozen formula then gives \(\sqrt{0.0372/0.50}=0.27\), and trajectories with turning give 0.36. Both lie below the rigid, frozen value of 0.63, so the lower bound of Lemma 3 does not survive a mobile surface. A free atom is a deliberately extreme case, since atoms in a crystal are held by their neighbours.

**The real surface.** Measured sticking of O\(_2\) on clean aluminium is roughly one percent for slow thermal molecules and rises towards one over some tenths of an electronvolt. The model has the same trend, but its parameters were chosen in that regime, so this is no confirmation. The width \(a\) is only a rough value, and the effect of turning depends strongly on it. With the value used here, letting the axes turn moves \(S\) at 0.30 eV from 0.63 to 0.77 on a rigid surface, while the extreme recoil model with frozen axes moves it the other way, to 0.27. Spin may matter as well. Free O\(_2\) is a spin triplet, and its approach may involve more than one electronic surface. If a fraction \(P\) of the molecules, independent of energy and angle, follows the reactive surface and the rest are reflected, \(S\) becomes \(PS\); a \(P\) that varies with energy or angle would also change the shape of the curve. The model contains no couplings from which \(P\) could be found. It also omits bond stretching and the dependence of the barrier on the surface site, so it assigns the whole width of the curve to orientation. Aligned-beam measurements suggest an effective barrier difference between parallel and upright O\(_2\) nearer 0.1 eV than the 0.50 eV used here. The square root is therefore the law of the frozen model, and for this system a first estimate.
